# Why torsion, but not axial strain, gaps an armchair nanotube: test program

```python
"""Armchair (n,n) nanotube: axial strain keeps it gapless, torsion opens a gap.

Result under test (one pi orbital per atom, nearest-neighbour hopping,
no spin-orbit coupling):
  axial strain eps : Dirac point slides along the allowed line, gap = 0
  torsional shear g: gap = 2|t2-t3| sqrt(1 - t1^2/(4 t2 t3))
                         ~ (3/2) beta (1-zeta) t0 |g|
Symbols: x = around the tube, y = along the axis, d = bond length,
t0 = hopping, beta = -dln(t)/dln(length), nu = Poisson ratio,
zeta = internal sublattice relaxation, R = radius, t1 = hopping on the
circumferential bond, t2 and t3 = hoppings on the two slanted bonds.
Wavevectors are material ones: allowed lines stay at kx = q/R.
Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar

t0, d, beta, zeta, nu = 2.7, 0.142, 3.0, 0.4, 0.2
n_tube, eps_ex, shear_ex, temperature = 10, 0.01, 0.01, 300.0
sigma_ratio = 2.0          # rough pp-sigma to pp-pi strength, curvature check
a = np.sqrt(3) * d         # axial period
radius = 3 * n_tube * d / (2 * np.pi)
bonds = d * np.array([[1, 0], [-0.5, np.sqrt(3) / 2], [-0.5, -np.sqrt(3) / 2]])
K_y = 4 * np.pi / (3 * a)
hbar_v = 1.5 * t0 * d
beta_eff = beta * (1 - zeta)


def deformation(eps, shear):
    """Deformation matrix and shift of sublattice B relative to A."""
    exx, eyy, exy = -nu * eps, eps, shear / 2
    F = np.array([[1 + exx, shear], [0.0, 1 + eyy]])
    shift = zeta * d * np.array([-(exx - eyy) / 2, exy])
    return F, shift


def hoppings(eps, shear):
    F, shift = deformation(eps, shear)
    lengths = np.linalg.norm(bonds @ F.T + shift, axis=1)
    return t0 * np.exp(-beta * (lengths / d - 1))


def structure_factor(k, hops):
    return np.sum(hops * np.exp(1j * (bonds @ np.asarray(k))))


def dirac_point(eps, shear):
    """Zero of the structure factor near K, found numerically."""
    hops = hoppings(eps, shear)

    def parts(k):
        f = structure_factor(k, hops)
        return [f.real, f.imag]

    guess = [-beta_eff * shear / (2 * d),
             K_y + beta_eff * (1 + nu) * eps / (2 * d)]
    root = fsolve(parts, guess, xtol=1e-13)
    assert abs(structure_factor(root, hops)) < 1e-9
    return root


def tube_gap(n, eps, shear, curved=False, cutoff=1.1):
    """Direct gap of the whole tube, built atom by atom (4n per period).

    A twisted tube repeats under a screw step; radial orbitals turn with it,
    so one phase per step suffices. No quantization lines are put in.
    """
    m = np.arange(2 * n)
    atoms_A = np.column_stack([1.5 * d * m, (m % 2) * a / 2])
    atoms = np.vstack([atoms_A, atoms_A + [d, 0]])
    sub = np.repeat([0.0, 1.0], 2 * n)
    girth = 3 * n * d
    F, shift = deformation(eps, shear)
    rad = F[0, 0] * girth / (2 * np.pi)
    blocks = {}
    for step in (-1, 0, 1):
        dx = atoms[None, :, 0] - atoms[:, None, 0]
        dx = dx - girth * np.round(dx / girth)
        dy = atoms[None, :, 1] - atoms[:, None, 1] + step * a
        ref = np.hypot(dx, dy)
        linked = (ref > 1e-6) & (ref < cutoff * d)
        ds = sub[None, :] - sub[:, None]
        X = F[0, 0] * dx + F[0, 1] * dy + shift[0] * ds
        Y = F[1, 1] * dy + shift[1] * ds
        if curved:
            ang = X / rad
            length = np.sqrt((2 * rad * np.sin(ang / 2))**2 + Y**2)
            safe = np.where(linked, length, 1.0)
            proj = -(rad * (1 - np.cos(ang)) / safe)**2
            factor = np.cos(ang) - (1 + sigma_ratio) * proj
        else:
            length, factor = np.hypot(X, Y), 1.0
        hop = -t0 * np.exp(-beta * (length / d - 1)) * factor
        blocks[step] = np.where(linked, hop, 0.0)
    assert np.allclose(blocks[1], blocks[-1].T)
    assert np.allclose(blocks[0], blocks[0].T)

    def direct_gap(phase):
        H = (blocks[0] + blocks[1] * np.exp(1j * phase)
             + blocks[-1] * np.exp(-1j * phase))
        E = np.linalg.eigvalsh(H)
        return E[2 * n] - E[2 * n - 1]

    grid = np.linspace(0, np.pi, 61)
    best = grid[np.argmin([direct_gap(p) for p in grid])]
    width = grid[1]
    res = minimize_scalar(direct_gap, bounds=(best - width, best + width),
                          method="bounded", options={"xatol": 1e-10})
    return res.fun


def gap_formula(eps, shear):
    t1, t2, t3 = hoppings(eps, shear)
    return 2 * abs(t2 - t3) * np.sqrt(1 - t1**2 / (4 * t2 * t3))


ZERO = 1e-5   # eV; limited by the search for the tip of a linear crossing

# Cone slope and Dirac-point shifts against roots of the structure factor
dk = 1e-5
for direction in ([1, 0], [0, 1]):
    k = np.array([0, K_y]) + dk * np.array(direction)
    slope = abs(structure_factor(k, np.full(3, t0))) / dk
    assert abs(slope / hbar_v - 1) < 1e-3
tiny = 1e-4
shift_ax = dirac_point(tiny, 0) - [0, K_y]
shift_tw = dirac_point(0, tiny) - [0, K_y]
assert abs(shift_ax[0]) < 1e-8
assert abs(shift_ax[1] / (beta_eff * (1 + nu) * tiny / (2 * d)) - 1) < 0.01
assert abs(shift_tw[0] / (-beta_eff * tiny / (2 * d)) - 1) < 0.01
assert abs(shift_tw[1]) < 0.01 * abs(shift_tw[0])

# First-order bond lengths against the deformed bond vectors
for e, g in ((tiny, 0.0), (0.0, tiny)):
    exx, eyy, exy = -nu * e, e, g / 2
    cos_b, sin_b = bonds[:, 0] / d, bonds[:, 1] / d
    linear = (exx + eyy) / 2 + (1 - zeta) * ((exx - eyy) / 2 * cos_b
                                             - exy * sin_b)
    F, shift = deformation(e, g)
    stretch = np.linalg.norm(bonds @ F.T + shift, axis=1) / d - 1
    assert np.max(abs(stretch - linear)) < 1e-7

# Whole-tube gaps
gap_rest = tube_gap(n_tube, 0, 0)
gap_axial = tube_gap(n_tube, eps_ex, 0)
gap_press = tube_gap(n_tube, -eps_ex, 0)
gap_twist = tube_gap(n_tube, 0, shear_ex)
gap_back = tube_gap(n_tube, 0, -shear_ex)
gap_thin = tube_gap(6, 0, shear_ex)
assert max(gap_rest, gap_axial, gap_press) < ZERO
gap_closed = gap_formula(0, shear_ex)
gap_first = 1.5 * beta_eff * t0 * shear_ex
for g in (gap_twist, gap_back, gap_thin):
    assert abs(g - gap_closed) < 1e-7
assert abs(gap_formula(0, tiny) / (1.5 * beta_eff * t0 * tiny) - 1) < 0.01

# Mirror argument: curvature and hopping to third neighbours
curved_axial = tube_gap(n_tube, eps_ex, 0, True)
curved_twist = tube_gap(n_tube, 0, shear_ex, True)
far_axial = tube_gap(n_tube, eps_ex, 0, True, 2.1)
far_twist = tube_gap(n_tube, 0, shear_ex, True, 2.1)
assert max(curved_axial, far_axial) < ZERO
assert min(curved_twist, far_twist) > 0.3 * gap_twist

# Limit of large axial strain: merging of the Dirac points


def merging(e):
    t1, t2, _ = hoppings(e, 0)
    return t1 - 2 * t2


eps_merge = brentq(merging, 0.1, 1.0)
assert tube_gap(n_tube, 0.9 * eps_merge, 0) < ZERO
gap_beyond = tube_gap(n_tube, 1.1 * eps_merge, 0)
assert gap_beyond > 0.01

# Limit of large twist: the neighbouring line reaches the Dirac point
shear_close = brentq(lambda g: abs(dirac_point(0, g)[0]) * radius - 1,
                     0.1, 0.4, xtol=1e-13)
gap_half = tube_gap(n_tube, 0, shear_close / 2)
gap_reclosed = tube_gap(n_tube, 0, shear_close)
assert gap_reclosed < ZERO and gap_half > gap_twist

# Next subband edge of the unstrained tube
edge = minimize_scalar(
    lambda ky: abs(structure_factor([1 / radius, ky], np.full(3, t0))),
    bounds=(0.7 * K_y, 1.3 * K_y), method="bounded").fun
assert abs(edge / (hbar_v / radius) - 1) < 0.03

# Thermal ballistic conductance relative to the gapless tube, for a twist
# that sets in gradually: full transmission at every energy outside the gap.
# Abrupt ends also reflect carriers near the gap and lower the conductance.
kT = const.k * temperature / const.e
half = gap_twist / 2
ratio_formula = 2 / (np.exp(half / kT) + 1)
ratio_quad = 2 * quad(lambda E: 1 / (4 * kT * np.cosh(E / (2 * kT))**2),
                      half, half + 40 * kT)[0]
assert abs(ratio_quad - ratio_formula) < 1e-7
R_gapless = const.h / (4 * const.e**2) / 1e3


# Tunnelling through the gap: time integration of the two-band equation
def tunnel_numeric(g):
    def H(s):
        return np.array([[s, g], [g, -s]], dtype=complex)
    end = 30.0
    start = np.linalg.eigh(H(-end))[1][:, 0]
    sol = solve_ivp(lambda s, y: -1j * (H(s) @ y), (-end, end), start,
                    method="DOP853", rtol=1e-9, atol=1e-11)
    upper = np.linalg.eigh(H(end))[1][:, 1]
    return abs(np.vdot(upper, sol.y[:, -1]))**2


fields = (0.01, 0.1)       # MV/cm; 1 MV/cm = 0.1 V/nm
tunnel = []
for field in fields:
    exponent = half**2 / (hbar_v * 0.1 * field)
    prob = np.exp(-np.pi * exponent)
    assert abs(tunnel_numeric(np.sqrt(exponent)) - prob) < 1e-4
    tunnel.append(prob)

k_ax = dirac_point(eps_ex, 0) - [0, K_y]
k_tw = dirac_point(0, shear_ex) - [0, K_y]
h_ax, h_tw = hoppings(eps_ex, 0), hoppings(0, shear_ex)
print(f"Tube index n (n,n): {n_tube}")
print(f"Hopping t0: {t0:.2f} eV; bond length d: {d:.3f} nm")
print(f"beta: {beta:.1f}; zeta: {zeta:.1f}; Poisson ratio: {nu:.1f}")
print(f"beta(1-zeta): {beta_eff:.2f}")
print(f"Radius: {radius:.4f} nm")
print(f"Line spacing 1/R: {1/radius:.4f} 1/nm")
print(f"Dirac point K_y at rest: {K_y:.4f} 1/nm")
print(f"hbar v: {hbar_v:.4f} eV nm")
print(f"Gap at rest, whole tube: below {ZERO:.0e} eV")
print(f"AXIAL strain: {100*eps_ex:.1f} %")
print("  t1, t2, t3: " + ", ".join(f"{t:.4f}" for t in h_ax) + " eV")
print(f"  Dirac shift across lines: {abs(k_ax[0]):.4f} 1/nm")
print(f"  Dirac shift along line, root: {k_ax[1]:.5f} 1/nm")
print(f"  same, first order: {beta_eff*(1+nu)*eps_ex/(2*d):.5f} 1/nm")
print(f"  Gap, whole tube (both signs): below {ZERO:.0e} eV")
print(f"  Strain where Dirac points merge: {100*eps_merge:.1f} %")
print(f"  Gap at 1.1 times that strain: {gap_beyond:.3f} eV")
print(f"TORSIONAL shear: {100*shear_ex:.1f} %")
print(f"  Twist rate: {np.degrees(shear_ex/radius):.3f} degree/nm")
print("  t1, t2, t3: " + ", ".join(f"{t:.4f}" for t in h_tw) + " eV")
print(f"  Dirac shift across lines, root: {k_tw[0]:.5f} 1/nm")
print(f"  same, first order: {-beta_eff*shear_ex/(2*d):.5f} 1/nm")
print(f"  Dirac shift along line, root: {k_tw[1]:.5f} 1/nm")
print(f"  Miss as fraction of line spacing: {abs(k_tw[0])*radius:.4f}")
print(f"  Gap, whole tube: {1e3*gap_twist:.3f} meV")
print(f"  Gap, closed formula: {1e3*gap_closed:.3f} meV")
print(f"  Gap, first order: {1e3*gap_first:.3f} meV")
print(f"  Gap, whole (6,6) tube: {1e3*gap_thin:.3f} meV")
print(f"  Shear where gap closes again: {100*shear_close:.2f} %")
print(f"  Gap at half that shear: {gap_half:.3f} eV")
print("NEGLECTED EFFECTS, example values")
print(f"  Rough sigma/pi strength ratio: {sigma_ratio:.1f}")
print(f"  Twist gap with curvature, radial orbitals only: {1e3*curved_twist:.2f} meV")
print(f"  Twist gap, curvature + 3rd neighbours: {1e3*far_twist:.2f} meV")
print(f"  Axial gap in both cases: below {ZERO:.0e} eV")
print(f"  Next subband edge: {edge:.3f} eV; hbar v/R: {hbar_v/radius:.3f} eV")
print(f"  kT at {temperature:.0f} K: {1e3*kT:.2f} meV")
print(f"  Conductance twisted/gapless, gradual twist: {ratio_formula:.4f}")
print(f"  Ballistic resistance, gapless: {R_gapless:.3f} kOhm")
print(f"  Resistance, gradual twist: {R_gapless/ratio_formula:.2f} kOhm")
for field, prob in zip(fields, tunnel):
    print(f"  Tunnelling probability at {field:.2f} MV/cm: {prob:.3e}")
print("PASS")
```

Running it gives:

```
Tube index n (n,n): 10
Hopping t0: 2.70 eV; bond length d: 0.142 nm
beta: 3.0; zeta: 0.4; Poisson ratio: 0.2
beta(1-zeta): 1.80
Radius: 0.6780 nm
Line spacing 1/R: 1.4749 1/nm
Dirac point K_y at rest: 17.0310 1/nm
hbar v: 0.5751 eV nm
Gap at rest, whole tube: below 1e-05 eV
AXIAL strain: 1.0 %
  t1, t2, t3: 2.6968, 2.6532, 2.6532 eV
  Dirac shift across lines: 0.0000 1/nm
  Dirac shift along line, root: 0.07727 1/nm
  same, first order: 0.07606 1/nm
  Gap, whole tube (both signs): below 1e-05 eV
  Strain where Dirac points merge: 37.3 %
  Gap at 1.1 times that strain: 0.381 eV
TORSIONAL shear: 1.0 %
  Twist rate: 0.845 degree/nm
  t1, t2, t3: 2.7000, 2.7208, 2.6787 eV
  Dirac shift across lines, root: -0.06337 1/nm
  same, first order: -0.06338 1/nm
  Dirac shift along line, root: -0.00009 1/nm
  Miss as fraction of line spacing: 0.0430
  Gap, whole tube: 72.888 meV
  Gap, closed formula: 72.888 meV
  Gap, first order: 72.900 meV
  Gap, whole (6,6) tube: 72.888 meV
  Shear where gap closes again: 24.69 %
  Gap at half that shear: 0.773 eV
NEGLECTED EFFECTS, example values
  Rough sigma/pi strength ratio: 2.0
  Twist gap with curvature, radial orbitals only: 72.51 meV
  Twist gap, curvature + 3rd neighbours: 86.98 meV
  Axial gap in both cases: below 1e-05 eV
  Next subband edge: 0.834 eV; hbar v/R: 0.848 eV
  kT at 300 K: 25.85 meV
  Conductance twisted/gapless, gradual twist: 0.3926
  Ballistic resistance, gapless: 6.453 kOhm
  Resistance, gradual twist: 16.44 kOhm
  Tunnelling probability at 0.01 MV/cm: 7.064e-04
  Tunnelling probability at 0.10 MV/cm: 4.841e-01
PASS
```
